\section*{The Smit--Beljers--Suhl resonance condition, with its linewidth}

Together with $\gamma$, $M_s$ and the damping constant $\alpha$, the curvature of a magnetic energy surface at its minimum gives both the frequency and the damping of small precession. This guide derives the two results and applies them to a model Fe/GaAs(001) film. At each \textbf{Predict}, cover the lines below it and write down your answer before reading on.

\subsection*{1. Premises and conventions}

\begin{itemize}
\item The magnetisation is uniform, $\mathbf M=M_s\mathbf m$, with constant $M_s$ and $|\mathbf m|=1$.
\item The energy density $F(\theta,\phi)$ is smooth and does not depend explicitly on time. The angles are defined by $\mathbf m=(\sin\theta\cos\phi,\ \sin\theta\sin\phi,\ \cos\theta)$.
\item The motion obeys the Landau--Lifshitz--Gilbert equation
\begin{equation}
\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B_{\rm eff}+\alpha\,\mathbf m\times\dot{\mathbf m},
\qquad \gamma>0,\ \alpha>0. \label{llg}
\end{equation}
\item The equilibrium $(\theta_0,\phi_0)$ is a minimum of $F$ with a positive definite Hessian, and $\sin\theta_0\neq0$.
\item Deviations from equilibrium are small, so terms of second order in them are dropped from the equations of motion.
\end{itemize}

Units are SI. Fields are in tesla, $F$ is in J/m$^3$, and $\omega$ is an angular frequency. Subscripts on $F$ denote partial derivatives. The effective field is defined by $dF=-M_s\mathbf B_{\rm eff}\cdot d\mathbf m$.

\subsection*{2. From vectors to angles}

The unit vectors $\mathbf e_\theta,\mathbf e_\phi,\mathbf m$ satisfy $\mathbf m\times\mathbf e_\theta=\mathbf e_\phi$ and $\mathbf m\times\mathbf e_\phi=-\mathbf e_\theta$. A small rotation of the moment is
\begin{equation}
d\mathbf m=d\theta\,\mathbf e_\theta+\sin\theta\,d\phi\,\mathbf e_\phi .
\end{equation}

\textbf{Predict.} What are the components of $\mathbf B_{\rm eff}$ perpendicular to $\mathbf m$?

Compare $dF=F_\theta d\theta+F_\phi d\phi$ with the definition of the field. The coefficients of $d\theta$ and $d\phi$ give
\begin{equation}
\mathbf B_{\rm eff}^{\perp}=-\frac1{M_s}\left(F_\theta\,\mathbf e_\theta+\frac{F_\phi}{\sin\theta}\,\mathbf e_\phi\right).
\end{equation}
A component along $\mathbf m$ drops out of the cross product in \eqref{llg}. Inserting the field and collecting the two tangential components yields
\begin{align}
\dot\theta&=-\frac{\gamma}{M_s\sin\theta}F_\phi-\alpha\sin\theta\,\dot\phi, \label{th}\\
\sin\theta\,\dot\phi&=\frac{\gamma}{M_s}F_\theta+\alpha\,\dot\theta. \label{ph}
\end{align}

\textbf{Predict.} Does the $\alpha$ term lower the energy or raise it?

Solve \eqref{th} for $F_\phi$ and \eqref{ph} for $F_\theta$, then form $\dot F=F_\theta\dot\theta+F_\phi\dot\phi$. The products $\sin\theta\,\dot\theta\dot\phi$ cancel, leaving
\begin{equation}
\dot F=-\frac{\alpha M_s}{\gamma}\left(\dot\theta^2+\sin^2\theta\,\dot\phi^2\right)\le0 . \label{loss}
\end{equation}
The energy falls whenever the moment moves, so the sign of the damping term is right.

\subsection*{3. Linearise about the minimum}

Use the two small displacements $u=\theta-\theta_0$ and $v=\sin\theta_0\,(\phi-\phi_0)$. Both measure arc length on the unit sphere. The matching curvatures are
\begin{equation}
a=F_{\theta\theta},\qquad b=\frac{F_{\theta\phi}}{\sin\theta_0},\qquad
c=\frac{F_{\phi\phi}}{\sin^2\theta_0}, \label{abc}
\end{equation}
all taken at the minimum. Positive definiteness means $a>0$ and $ac-b^2>0$, which together also require $c>0$.

\textbf{Predict.} The factor $1/\sin\theta$ in \eqref{th} varies with $\theta$. Does its variation enter the linear equations?

It does not. Its variation multiplies $F_\phi$, which vanishes at the minimum, so the product is of second order. To first order $F_\theta=au+bv$ and $F_\phi/\sin\theta=bu+cv$. With $g=\gamma/M_s$,
\begin{align}
\dot u&=-g(bu+cv)-\alpha\dot v, \label{u}\\
\dot v&=g(au+bv)+\alpha\dot u. \label{v}
\end{align}

\subsection*{4. The resonance condition}

Insert $u,v\propto e^{\lambda t}$. A non-zero solution requires
\begin{equation}
\det\begin{pmatrix}\lambda+gb&\alpha\lambda+gc\\-\alpha\lambda-ga&\lambda-gb\end{pmatrix}=0,
\end{equation}
and multiplying out gives
\begin{equation}
(1+\alpha^2)\lambda^2+\alpha g(a+c)\lambda+g^2(ac-b^2)=0. \label{char}
\end{equation}

\textbf{Predict.} Set $\alpha=0$. What motion results at a minimum, and what would change at a saddle point?

At a minimum $ac-b^2>0$, so $\lambda=\pm i\omega_0$ and the moment precesses. At a saddle $ac-b^2<0$, so one root is real and positive and the deviation grows. Returning to the angular derivatives through \eqref{abc}, the precession frequency is
\begin{equation}
\boxed{\ \omega_0=g\sqrt{ac-b^2}
=\frac{\gamma}{M_s\sin\theta_0}\sqrt{F_{\theta\theta}F_{\phi\phi}-F_{\theta\phi}^2}\ } \label{sbs}
\end{equation}
This is the Smit--Beljers--Suhl condition.

\subsection*{5. The linewidth}

A linewidth has a meaning once the measured curve is named. Here it is the full width at half maximum of the absorbed power against $\omega$, at fixed static field. Let a weak probe field $h\cos\omega t$ point along $\mathbf e_\phi$ at equilibrium. It adds $-M_sv\,h\cos\omega t$ to the energy density, and hence $+\gamma h\cos\omega t$ to the right side of \eqref{u}.

Write $v=\mathrm{Re}(\chi h e^{-i\omega t})$. The linear equations then give
\begin{equation}
\chi=\frac{\gamma\,(ga-i\alpha\omega)}{\omega_0^2-(1+\alpha^2)\omega^2-i\omega\Delta},
\qquad \Delta=\alpha g(a+c). \label{chi}
\end{equation}

\textbf{Predict.} Which part of $\chi$ sets the absorbed power?

The source does work at the rate given by the explicit time derivative of the energy, $-M_sv\,\partial_t(h\cos\omega t)$. Integrating by parts over one period turns its mean into $M_s\langle h\cos\omega t\;\dot v\rangle$. The mean power per volume is therefore $P=\tfrac12M_s\omega h^2\,\mathrm{Im}\,\chi$. Taking the imaginary part of \eqref{chi} and using $\omega_0^2=g^2(ac-b^2)$ in the numerator,
\begin{equation}
P=\frac{\alpha\gamma M_sh^2\omega^2}{2}\;
\frac{g^2(a^2+b^2)+(1+\alpha^2)\omega^2}
{\left[\omega_0^2-(1+\alpha^2)\omega^2\right]^2+\omega^2\Delta^2}. \label{power}
\end{equation}
Every factor is positive, in agreement with \eqref{loss}.

\textbf{Predict.} How should the distance from resonance be scaled as $\alpha\to0$, so that the peak keeps its shape?

The term $\omega\Delta$ is proportional to $\alpha$, so the detuning must be as well. Put $\omega=\omega_0+\alpha x$ and hold $x$ and $\omega_0>0$ fixed. The square bracket becomes $-2\omega_0\alpha x$ plus terms of order $\alpha^2$. With $s=g(a+c)$, so that $\Delta=\alpha s$,
\begin{equation}
\lim_{\alpha\to0}\alpha P=\frac{\gamma M_sh^2}{2}\;
\frac{g^2(a^2+b^2)+\omega_0^2}{4x^2+s^2}. \label{lor}
\end{equation}
This Lorentzian falls to half its maximum at $x=\pm s/2$. Its width in $x$ is $s$, so its width in $\omega$ is $\alpha s$. To first order in $\alpha$,
\begin{equation}
\boxed{\ \Delta\omega=\frac{\alpha\gamma}{M_s}\left(F_{\theta\theta}+\frac{F_{\phi\phi}}{\sin^2\theta_0}\right)\ } \label{dw}
\end{equation}

The free decay agrees with this. While the roots of \eqref{char} are complex, their real part is $-\Delta/[2(1+\alpha^2)]$. To first order in $\alpha$ the amplitude therefore decays at half the rate $\Delta\omega$.

\textbf{Predict.} The frequency contains the determinant of the curvature matrix and the linewidth contains its trace. Which is larger, $\Delta\omega$ or $2\alpha\omega_0$?

The identity
\begin{equation}
(a+c)^2-4(ac-b^2)=(a-c)^2+4b^2\ge0 \label{ineq}
\end{equation}
shows that $\Delta\omega\ge2\alpha\omega_0$. Equality requires $a=c$ and $b=0$, which means equal curvature in all tangential directions. Unequal curvatures broaden the line relative to its frequency.

\subsection*{6. Where the mode softens}

By \eqref{sbs}, with $\sin\theta_0\neq0$, the frequency goes to zero when the Hessian determinant does.

\textbf{Predict.} Does the damping rate vanish there too?

Suppose $ac-b^2\to0$ while $a+c$ stays positive. The roots of \eqref{char} tend to $0$ and $-\Delta/(1+\alpha^2)$. One deviation loses its restoring torque and the other still relaxes. At fixed $\alpha$ the oscillation ends before the determinant reaches zero, namely when
\begin{equation}
4(1+\alpha^2)(ac-b^2)\le\alpha^2(a+c)^2. \label{over}
\end{equation}
This is why the limit in \eqref{lor} was taken at fixed $\omega_0>0$.

\subsection*{7. A film with cubic and uniaxial anisotropy}

Model the film as a uniformly magnetised thin plate. Put $z$ along the normal $[001]$, $x$ along $[1\bar10]$ and $y$ along $[110]$. The model has a cubic constant $K_1>0$ and a uniaxial constant $K_u>0$, whose easy axis is assumed to be $[110]$. A static field $B$, meaning $\mu_0$ times the applied field strength, points along $+x$.

The cubic energy is $K_1(m_1^2m_2^2+m_2^2m_3^2+m_3^2m_1^2)$ in components along the cube axes. Here $m_1=(m_x+m_y)/\sqrt2$, $m_2=(m_y-m_x)/\sqrt2$ and $m_3=m_z$, so $m_1^2m_2^2=(m_y^2-m_x^2)^2/4$. Adding the Zeeman, demagnetising and uniaxial terms,
\begin{align}
F={}&-M_sB\sin\theta\cos\phi+\tfrac12\mu_0M_s^2\cos^2\theta\nonumber\\
&+K_1\left(\tfrac14\sin^4\theta\cos^22\phi+\sin^2\theta\cos^2\theta\right)
-K_u\sin^2\theta\sin^2\phi. \label{film}
\end{align}

\textbf{Predict.} Without differentiating, what is $F_{\theta\phi}$ at $\theta=\pi/2$?

It is zero. Equation \eqref{film} is unchanged by $\theta\to\pi-\theta$, so $F_\theta$ vanishes at $\theta=\pi/2$ for every $\phi$. The in-plane torque condition remains:
\begin{equation}
F_\phi=\sin\phi\left[M_sB-2\cos\phi\,(K_1\cos2\phi+K_u)\right]=0. \label{eq}
\end{equation}
One solution is $\phi=0$, with the moment along the field. There
\begin{equation}
F_{\theta\theta}=M_sB+\mu_0M_s^2+K_1,\qquad
F_{\phi\phi}=M_sB-2(K_1+K_u). \label{curv}
\end{equation}

\textbf{Predict.} At which field does this state stop being a minimum?

The first curvature is positive for $B\ge0$. The second changes sign at
\begin{equation}
B_s=\frac{2(K_1+K_u)}{M_s}. \label{bs}
\end{equation}
For $B>B_s$ the state is a minimum, and \eqref{sbs} and \eqref{dw} become
\begin{align}
\omega_0&=\gamma\sqrt{\left(B+\mu_0M_s+\frac{K_1}{M_s}\right)(B-B_s)}, \label{wfilm}\\
\Delta\omega&=\alpha\gamma\left(2B+\mu_0M_s+\frac{K_1}{M_s}-B_s\right). \label{dwfilm}
\end{align}

Just below $B_s$ the square bracket in \eqref{eq} vanishes at a small angle $\phi\ne0$. Differentiating \eqref{eq} on that branch gives
\begin{equation}
F_{\phi\phi}=2\sin^2\phi\left[K_1(6\cos^2\phi-1)+K_u\right], \label{tilt}
\end{equation}
which is positive for small non-zero $\phi$. By continuity from \eqref{curv}, $F_{\theta\theta}$ is positive there as well. The tilted state is thus a minimum, and its frequency is non-zero. The mode reaches zero at $B_s$ and recovers on both sides.

\subsection*{8. Numerical illustration}

Take an assumed model film with $\mu_0M_s=2.1$ T, $K_1=40000$ J/m$^3$, $K_u=20000$ J/m$^3$ and $\alpha=0.004$. Let $\gamma=g_L\mu_B/\hbar$ with an assumed factor $g_L=2$. The static field along $[1\bar10]$ is $B=0.1$ T.

\textbf{Predict.} Is the moment aligned with the field, or tilted?

Equation \eqref{bs} gives $B_s=71.8$ mT. The applied field is larger, so the aligned state is a minimum and \eqref{wfilm} applies. Dividing the curvatures \eqref{curv} by $M_s$ expresses them as fields:
\begin{equation}
\frac{F_{\theta\theta}}{M_s}=2.22\ \mathrm{T},\qquad
\frac{F_{\phi\phi}}{M_s}=28.2\ \mathrm{mT}.
\end{equation}
The square root of their product, multiplied by $\gamma/2\pi$, is the resonance frequency. Their sum, multiplied by $\alpha\gamma/2\pi$, is the linewidth:
\begin{equation}
\frac{\omega_0}{2\pi}=7.01\ \mathrm{GHz},\qquad
\frac{\Delta\omega}{2\pi}=252\ \mathrm{MHz}.
\end{equation}
The linewidth is $4.50$ times $2\alpha\omega_0$. That excess comes from the unequal curvatures in \eqref{ineq}: the model film resists tilting out of its plane far more than rotation within it.